\section*{Carbon-13 Echo Modulation and Larmor Revivals of a Nitrogen-Vacancy Centre, part 1}

(Sections cited here and not found follow in the second part.)

\section{Definitions and conventions}

A nitrogen-vacancy (NV) centre has electron spin $S=1$. A magnetic field $B$ lies along its symmetry axis $z$. Nearby carbon-13 nuclei, labelled $k$, have spin $1/2$. All Hamiltonians are divided by Planck's constant $h$, so they are ordinary frequencies and evolution over a time $\tau$ is $\exp(-2\pi i H\tau)$. The model is
\begin{equation}
H=DS_z^2+\gamma_eBS_z+\sum_k\left[-\nu_LI_z+S_z(A_\parallel I_z+A_\perp I_x)\right]_k .
\label{H}
\end{equation}
Here $D$ is the zero-field splitting, $\gamma_e>0$ and $\gamma_n>0$ are gyromagnetic ratios in frequency per field, $\nu_L=\gamma_nB>0$ is the bare Larmor frequency and $T=1/\nu_L$ its period. The minus sign appears because the carbon-13 moment is parallel to its spin.

The hyperfine field of $S_z$ has one component along $z$ and one across it. Since the nuclei do not interact, the $x$ axis of each may be turned separately to make the transverse part $A_\perp I_x$ with $A_\perp\ge0$.

Four assumptions are in force until Section~\ref{limits}:
\begin{enumerate}
\item hyperfine terms with $S_x$ and $S_y$, which change the electron level, are dropped (the secular approximation);
\item the nuclei do not interact with one another;
\item pulses are instantaneous and act only on the qubit levels $|0\rangle$ and $|m\rangle$, where $m$ is either $+1$ or $-1$;
\item nothing else relaxes or dephases the electron.
\end{enumerate}

The Hahn echo is the sequence $\pi/2$--$\tau$--$\pi$--$\tau$--$\pi/2$. Thus $\tau$ is one interval and the total free time is $2\tau$. A pulse of angle $\alpha$ is $R(\alpha)=\exp(-i\alpha\sigma_x/2)$ on the qubit. The electron starts in $|0\rangle$, the nuclei in a state $\rho$, and $P_0$ is the final population of $|0\rangle$.

\section{The theorem}

\begin{theorem}
Under these assumptions:

(a) If the nuclei are unpolarised, $P_0=(1+L)/2$ with $L=\prod_kL_k$ and
\begin{equation}
L_k=1-2\left(\frac{A_\perp}{\nu_1}\right)^2\sin^2(\pi\nu_L\tau)\sin^2(\pi\nu_1\tau),
\label{Lk}
\end{equation}
\begin{equation}
\nu_1^2=(\nu_L-mA_\parallel)^2+A_\perp^2 .
\label{nu1}
\end{equation}

(b) If $\tau=nT$ with $n=1,2,\dots$, then $P_0=1$ for all couplings and every nuclear state $\rho$.

(c) The times $\tau>0$ at which $L=1$ for every choice of couplings are precisely $\tau=nT$.
\end{theorem}

If $\nu_1=0$, then $A_\perp=0$ and $L_k$ is read as $1$. The proof uses two lemmas.

\section{From pulses to an overlap}

Each electron level gives the nuclei their own Hamiltonian. For one nucleus,
\begin{equation}
h_0=-\nu_LI_z,\qquad h_1=(mA_\parallel-\nu_L)I_z+mA_\perp I_x ,
\label{h}
\end{equation}
for $|0\rangle$ and $|m\rangle$ respectively. Let $U_0$ and $U_1$ be the corresponding propagators over $\tau$, taken for all nuclei together.

\begin{lemma}
With $V_0=U_1U_0$ and $V_1=U_0U_1$,
\begin{equation}
P_0=\tfrac12(1+\mathrm{Re}\,L),\qquad L=\mathrm{Tr}(\rho V_0^\dagger V_1).
\label{P0}
\end{equation}
\end{lemma}

\begin{proof}
The first pulse turns $|0\rangle$ into $(|0\rangle-i|m\rangle)/\sqrt2$. During an interval $|m\rangle$ also gains the electron phase $e^{-i\varphi}$, $\varphi=2\pi(D+m\gamma_eB)\tau$. A rotating frame changes the value of $\varphi$ but keeps it equal in both intervals. After the first interval the operator acting on the nuclei, attached to the electron states, is
\[
\tfrac1{\sqrt2}\left(|0\rangle U_0-ie^{-i\varphi}|m\rangle U_1\right).
\]
The $\pi$ pulse is $-i\sigma_x$, which sends $|0\rangle\to-i|m\rangle$ and $|m\rangle\to-i|0\rangle$. This gives
\[
\tfrac1{\sqrt2}\left(-i|m\rangle U_0-e^{-i\varphi}|0\rangle U_1\right).
\]
In the second interval $|m\rangle$ brings $e^{-i\varphi}U_1$ and $|0\rangle$ brings $U_0$:
\[
-\frac{e^{-i\varphi}}{\sqrt2}\left(i|m\rangle U_1U_0+|0\rangle U_0U_1\right).
\]
The electron phase is now common to both paths. The last pulse maps $|0\rangle$ to $|0\rangle/\sqrt2$ plus a part in $|m\rangle$, and $|m\rangle$ to $-i|0\rangle/\sqrt2$ plus a part in $|m\rangle$. Since $i(-i)=1$, the part ending in $|0\rangle$ is
\[
K=-\tfrac12e^{-i\varphi}(V_0+V_1).
\]
Therefore
\[
P_0=\mathrm{Tr}(\rho K^\dagger K)
=\tfrac14\mathrm{Tr}\left[\rho(2+V_0^\dagger V_1+V_1^\dagger V_0)\right].
\]
The last two terms are complex conjugates of each other after the trace, which gives (\ref{P0}).
\end{proof}

The echo thus compares two orders of nuclear precession: first about the axis of $h_0$ and then about that of $h_1$, or the reverse. If the orders lead to different nuclear states, the nuclei carry a record of the electron path and the electron coherence is reduced.

\begin{proof}[Proof of part (b)]
For one nucleus $U_0=\exp(i\pi\nu_L\tau\sigma_z)$. At $\tau=nT$ this is $\exp(i\pi n\sigma_z)=(-1)^n$, because $\sigma_z$ has eigenvalues $\pm1$. For $N$ nuclei $U_0=(-1)^{nN}$, a number, which commutes with $U_1$. Hence $V_0=V_1$, $V_0^\dagger V_1=1$ and $L=\mathrm{Tr}\,\rho=1$.
\end{proof}

The state $\rho$ may be polarised or entangled. For odd $n$ each spin changes sign after a full turn, but the sign occurs once in each path and cancels. The nuclei still precess about tilted axes while the electron is in $|m\rangle$; what matters is that the interval spent in $|0\rangle$ has no net effect, so its place in the sequence is irrelevant.

\section{The modulation of one nucleus}

\begin{lemma}
Let $U_j=c_j-is_j\,\mathbf n_j\cdot\boldsymbol\sigma$ for $j=0,1$, with unit vectors $\mathbf n_j$ and $c_j^2+s_j^2=1$. Put $\mathbf q=s_0s_1\,\mathbf n_0\times\mathbf n_1$. Then
\begin{equation}
\tfrac12\mathrm{Tr}(V_0^\dagger V_1)=1-2|\mathbf q|^2 .
\label{trace}
\end{equation}
\end{lemma}

\begin{proof}
The Pauli matrices obey $(\mathbf u\cdot\boldsymbol\sigma)(\mathbf v\cdot\boldsymbol\sigma)=\mathbf u\cdot\mathbf v+i(\mathbf u\times\mathbf v)\cdot\boldsymbol\sigma$. Multiplying out,
\begin{align*}
U_0U_1={}&c_0c_1-s_0s_1\mathbf n_0\cdot\mathbf n_1\\
&-i(c_0s_1\mathbf n_1+c_1s_0\mathbf n_0+s_0s_1\mathbf n_0\times\mathbf n_1)\cdot\boldsymbol\sigma .
\end{align*}
Define $a=c_0c_1-s_0s_1\mathbf n_0\cdot\mathbf n_1$ and $\mathbf p=c_0s_1\mathbf n_1+c_1s_0\mathbf n_0$. Exchanging the factors reverses only the cross product, so
\[
V_1=a-i(\mathbf p+\mathbf q)\cdot\boldsymbol\sigma,\qquad
V_0=a-i(\mathbf p-\mathbf q)\cdot\boldsymbol\sigma .
\]
Then
\begin{align}
V_0^\dagger V_1={}&[a+i(\mathbf p-\mathbf q)\cdot\boldsymbol\sigma]
[a-i(\mathbf p+\mathbf q)\cdot\boldsymbol\sigma]\notag\\
={}&a^2-2ia\,\mathbf q\cdot\boldsymbol\sigma+|\mathbf p|^2-|\mathbf q|^2
+2i(\mathbf p\times\mathbf q)\cdot\boldsymbol\sigma ,
\label{W}
\end{align}
where $(\mathbf p-\mathbf q)\times(\mathbf p+\mathbf q)=2\mathbf p\times\mathbf q$ was used. The vector $\mathbf p$ lies in the plane of $\mathbf n_0$ and $\mathbf n_1$, and $\mathbf q$ is normal to it. Unitarity of $V_1$ therefore reads $a^2+|\mathbf p|^2+|\mathbf q|^2=1$. The scalar part of (\ref{W}) is $a^2+|\mathbf p|^2-|\mathbf q|^2=1-2|\mathbf q|^2$. The Pauli matrices have no trace.
\end{proof}

\begin{proof}[Proof of part (a)]
For unpolarised nuclei $\rho$ is a product of factors $1/2$ and the propagators are products too, so $L=\prod_kL_k$ with $L_k=\frac12\mathrm{Tr}(V_0^\dagger V_1)$ for nucleus $k$. This is real. From (\ref{h}), $h_0=\nu_L\mathbf n_0\cdot\mathbf I$ with $\mathbf n_0=(0,0,-1)$, and $h_1=\nu_1\mathbf n_1\cdot\mathbf I$ with $\mathbf n_1=(mA_\perp,0,mA_\parallel-\nu_L)/\nu_1$. The length of $\mathbf n_1$ fixes $\nu_1$ as in (\ref{nu1}). As $\mathbf I=\boldsymbol\sigma/2$, the half angles are $\pi\nu_L\tau$ and $\pi\nu_1\tau$, so $s_0=\sin(\pi\nu_L\tau)$ and $s_1=\sin(\pi\nu_1\tau)$. The part of $\mathbf n_1$ normal to $z$ gives $|\mathbf n_0\times\mathbf n_1|=A_\perp/\nu_1$. Insertion in (\ref{trace}) gives (\ref{Lk}).
\end{proof}

\begin{proof}[Proof of part (c)]
Part (b) shows that every $nT$ qualifies. If $\nu_L\tau$ is not an integer, take one nucleus with $A_\perp>0$ and $\nu_1\tau$ not an integer. All factors subtracted in (\ref{Lk}) are then positive and $L<1$.
\end{proof}

\begin{remark}
A particular nucleus also has $L_k=1$ when $A_\perp=0$ or $\nu_1\tau$ is an integer. These conditions depend on its coupling, so a bath of differently coupled nuclei need not satisfy them together.
\end{remark}

\begin{remark}
Let one nucleus have polarisation $\mathbf P$, so that $\rho_k=(1+\mathbf P\cdot\boldsymbol\sigma)/2$. By (\ref{W}) its factor gains $2i\mathbf P\cdot(\mathbf p\times\mathbf q-a\mathbf q)$, which is imaginary. For a single nucleus $P_0$ is unchanged; in a product of several, the real part changes first at second order in the polarisation.
\end{remark}

\section{Limits and the shape of a revival}

For short $\tau$ both sines in (\ref{Lk}) may be replaced by their arguments. The factor $\nu_1$ cancels, and to leading order
\begin{equation}
L\simeq1-2\pi^4\nu_L^2\tau^4\sum_kA_{\perp,k}^2 .
\label{short}
\end{equation}
The first decay is quartic because both precession angles must grow before their order matters.

Near a revival, set $\tau=nT+\delta$. Now $\sin^2(\pi\nu_L\tau)=\sin^2(\pi\nu_L\delta)\simeq(\pi\nu_L\delta)^2$, while the other sine is already finite in general. The product of the factors gives, to second order in $\delta$,
\begin{equation}
L\simeq1-\kappa_n\delta^2,\quad
\kappa_n=2\pi^2\sum_k\left(\frac{A_\perp\nu_L}{\nu_1}\right)_k^2
\sin^2(\pi\nu_{1,k}nT).
\label{kappa}
\end{equation}
If each nucleus contributes little, $\ln(1-x)\simeq-x$ turns the product into $L\simeq\exp(-\kappa_n\delta^2)$ for $\delta$ short compared with $T$ and with $1/\nu_{1,k}$. The time $1/\sqrt{\kappa_n}$ measures the half-width of the peak only if it is itself short in this sense.

At high field, with fixed couplings, $A_\perp/\nu_1\to0$: the precession axes become parallel and the modulation vanishes. This is a property of (\ref{H}); in a real centre the secular approximation fails near $\gamma_eB=D$, about 102~mT, where $|0\rangle$ and $|{-1}\rangle$ meet. At low field and fixed $\tau$, $\sin^2(\pi\nu_L\tau)\to0$ and $L\to1$ again, but the revival period $1/\nu_L$ diverges. This too is a property of (\ref{H}). In a real centre $|{+1}\rangle$ and $|{-1}\rangle$ merge as $B\to0$, and the couplings between nuclei take over: for the bath of the example near zero field, a product over carbon-13 pairs gives roughly $L=0.76$ at $\tau=47~\mu$s and $0.17$ at $93~\mu$s. Between these limits the echo can collapse deeply.

\subsection{A qubit without a field-free level}

Take the qubit $\{+1,-1\}$ instead, with ideal pulses between these levels. Lemma 2 still applies, but the two precession vectors are $\mathbf v_\pm=(\pm A_\perp,0,-\nu_L\pm A_\parallel)$, with lengths $\nu_\pm$. The $y$ component of $\mathbf v_+\times\mathbf v_-$ is
\[
(-\nu_L+A_\parallel)(-A_\perp)-A_\perp(-\nu_L-A_\parallel)=2A_\perp\nu_L ,
\]
and the others vanish. Hence
\begin{equation}
L_k=1-8\left(\frac{A_\perp\nu_L}{\nu_+\nu_-}\right)^2\sin^2(\pi\nu_+\tau)\sin^2(\pi\nu_-\tau).
\end{equation}
Neither sine has the bare Larmor frequency, so $\tau=nT$ gives no exact revival for general couplings. When the couplings are small compared with $\nu_L$, both $\nu_\pm$ lie close to $\nu_L$ and approximate revivals remain near the first few $nT$. The theorem rests on $|0\rangle$ having no hyperfine field.

Under the four assumptions, the echo of a qubit that includes $|0\rangle$ revives fully at $\tau=nT$ for all couplings and every nuclear state, and its signal between revivals is known for unpolarised nuclei. What remains is a worked example with numbers, and an account of how the revival fails or weakens when the assumptions are relaxed.
